# Why DFT+U has many metastable states: fillings, rotations and stalled SCF runs: verification in Python

```python
"""Metastable fillings of a d shell with the Dudarev penalty.

Result under test: for one spin channel with fixed electron number N,
  E[n] = Tr(eps n) + (U/2) Tr n(1-n) + Tr Phi(n) - (A/2) sum_i n_ii^2,
  Phi(x) = -(Gamma/pi) ln sin(pi x),
has one minimum over diagonal n for U <= pi*Gamma and C(5,N) minima for
large U, while orbital rotations turn excited fillings into saddles unless
an anisotropic pinning A is strong enough.
eps: crystal-field levels, Gamma: hybridization half-width, U: penalty
strength, n: occupation matrix.  All energies are in eV.
"""
import itertools
from math import comb, pi
import numpy as np
from scipy.linalg import expm, null_space
from scipy.optimize import brentq
from scipy.special import expit

GAMMA, DELTA, U_MAIN = 0.05, 1.0, 4.0
LEVELS = np.array([0.0, 0.0, 0.0, DELTA, DELTA])
rng = np.random.default_rng(7)


def filling(x, gamma=GAMMA):
    """Occupation of a broadened level at x relative to the Fermi level."""
    return 0.5 - np.arctan(x / gamma) / pi


def phi(x):
    return -(GAMMA / pi) * np.log(np.sin(pi * x))


def energy(n, u=U_MAIN, a=0.0):
    w = np.linalg.eigvalsh(n)
    return (np.sum(LEVELS * np.diag(n)) + 0.5 * u * np.sum(w * (1 - w))
            + np.sum(phi(w)) - 0.5 * a * np.sum(np.diag(n) ** 2))


# ---- hybridization functional against an explicit discretized bath ----
def explicit_bath(h):
    """Occupation block and grand potential of two orbitals plus baths."""
    scale, band, temp, size = 0.1, 200.0, 0.003, 400
    grid = np.linspace(-1, 1, size) * np.arcsinh(band / scale)
    bath = scale * np.sinh(grid)
    hop = np.sqrt(GAMMA * scale * np.cosh(grid) * (grid[1] - grid[0]) / pi)
    full = np.zeros((2 + 2 * size, 2 + 2 * size))
    full[:2, :2] = h
    for m in range(2):
        k = np.arange(2 + m * size, 2 + (m + 1) * size)
        full[k, k] = bath
        full[m, k] = hop
        full[k, m] = hop
    e, v = np.linalg.eigh(full)
    n = (v[:2] * expit(-e / temp)) @ v[:2].T
    return n, -temp * np.sum(np.logaddexp(0, -e / temp))


h_test = np.array([[-0.06, 0.05], [0.05, 0.12]])
n_bath, omega = explicit_bath(h_test)
_, omega_zero = explicit_bath(np.zeros((2, 2)))
w, v = np.linalg.eigh(h_test)
n_formula = (v * filling(w)) @ v.T
bath_energy = omega - omega_zero - np.trace(h_test @ n_bath)
phi_energy = np.sum(phi(filling(w))) - 2 * phi(0.5)
# tolerances cover the small temperature and finite band of the bath
assert np.max(np.abs(n_bath - n_formula)) < 3e-3
assert abs(bath_energy - phi_energy) < 3e-4


# ---- count of diagonal minima by enumeration of solution branches ----
def branch_minima(levels, u, number, gamma=GAMMA):
    size = len(levels)
    if u <= pi * gamma:
        edges = [0.0, 1.0]
    else:
        turn = np.arcsin(np.sqrt(pi * gamma / u)) / pi
        edges = [0.0, turn, 1 - turn, 1.0]
    lam = np.linspace(-u - 3, levels.max() + u + 3, 8000)
    tables = []
    for lo, hi in zip(edges[:-1], edges[1:]):
        t = np.linspace(0, pi, 6002)[1:-1]
        x = lo + (hi - lo) * (1 - np.cos(t)) / 2
        g = u * (0.5 - x) - gamma / np.tan(pi * x)
        if g[0] > g[-1]:
            x, g = x[::-1], g[::-1]
        tables.append([np.interp(lam - e, g, x, left=np.nan, right=np.nan)
                       for e in levels])
    tangent = null_space(np.ones((1, size)))
    found = []
    for choice in itertools.product(range(len(tables)), repeat=size):
        if len(tables) == 3 and choice.count(1) > 1:
            continue  # two concave orbitals can always exchange charge
        occ = np.array([tables[b][i] for i, b in enumerate(choice)])
        miss = occ.sum(axis=0) - number
        for k in np.where(miss[:-1] * miss[1:] < 0)[0]:
            part = miss[k] / (miss[k] - miss[k + 1])
            n = occ[:, k] + part * (occ[:, k + 1] - occ[:, k])
            curv = pi * gamma / np.sin(pi * n) ** 2 - u
            hess = tangent.T @ np.diag(curv) @ tangent
            if np.linalg.eigvalsh(hess)[0] > 0:
                found.append(n)
    return found


# ---- the same count from many plain SCF runs ----
def scf_minima(u, number):
    starts = [[float(i in s) for i in range(5)]
              for s in itertools.combinations(range(5), number)]
    n = np.vstack([np.array(starts), rng.random((50, 5))])
    n = n + 0.01 * rng.standard_normal(n.shape)
    for _ in range(250):
        h = LEVELS + u * (0.5 - n)
        lo = h.min(axis=1, keepdims=True) - 10
        hi = h.max(axis=1, keepdims=True) + 10
        for _ in range(46):
            mid = 0.5 * (lo + hi)
            low = filling(h - mid).sum(axis=1, keepdims=True) < number
            lo, hi = np.where(low, mid, lo), np.where(low, hi, mid)
        old, n = n, filling(h - 0.5 * (lo + hi))
    assert np.max(np.abs(n - old)) < 1e-6
    distinct = []
    for row in n:
        if all(np.max(np.abs(row - d)) > 0.02 for d in distinct):
            distinct.append(row)
    return distinct


print(f"crystal-field splitting Delta = {DELTA:.2f} eV")
print(f"hybridization half-width Gamma = {GAMMA:.3f} eV")
print(f"convexity limit pi*Gamma = {pi * GAMMA:.4f} eV")
print(f"bath energy, explicit = {bath_energy:.4f} eV")
print(f"bath energy, formula = {phi_energy:.4f} eV")
for u in (0.1, 0.5, 1.0, 3.0, 4.0):
    counts = []
    for number in range(1, 5):
        by_branch = len(branch_minima(LEVELS, u, number))
        assert by_branch == len(scf_minima(u, number)), (u, number)
        counts.append(by_branch)
    if u <= pi * GAMMA:
        assert counts == [1, 1, 1, 1]
    if u >= 3:
        assert counts == [comb(5, k) for k in range(1, 5)]
    print(f"diagonal minima at U = {u:.1f} eV, N = 1,2,3,4: {counts}")


# ---- thresholds ----
def critical_offset(u, gamma=GAMMA):
    return (u / pi * np.arccos(np.sqrt(pi * gamma / u))
            - np.sqrt(gamma * (u / pi - gamma)))


u_pair = brentq(lambda u: 2 * critical_offset(u) - DELTA, 0.2, 6)
pair = np.array([0.0, DELTA])
assert len(branch_minima(pair, 0.97 * u_pair, 1)) == 1
assert len(branch_minima(pair, 1.03 * u_pair, 1)) == 2
print(f"two-orbital threshold U = {u_pair:.3f} eV")
for number in (1, 2):
    # branch_minima can miss a minimum close to a turning point, so this
    # search gives only an upper bound; following each minimum down in U
    # puts the thresholds near 1.78 eV (N = 1) and 1.68 eV (N = 2)
    low, high = 1.0, 3.0
    for _ in range(11):
        u = 0.5 * (low + high)
        sets = {tuple(m > 0.5) for m in branch_minima(LEVELS, u, number)}
        if len(sets) == comb(5, number):
            high = u
        else:
            low = u
    assert high > u_pair
    print(f"threshold for all fillings lies below U = {high:.2f} eV for N = {number}")
# nearly atomic limit: the condition becomes U > Delta
assert len(branch_minima(LEVELS, 0.95, 1, gamma=0.001)) == 3
assert len(branch_minima(LEVELS, 1.30, 1, gamma=0.001)) == 5


# ---- full-matrix SCF, orbital rotations allowed ----
def scf_step(n, number, a=0.0, u=U_MAIN):
    h = np.diag(LEVELS - a * np.diag(n)) + u * (0.5 * np.eye(5) - n)
    e, vec = np.linalg.eigh(h)
    mu = brentq(lambda m: filling(e - m).sum() - number,
                e[0] - 20, e[-1] + 20, xtol=1e-13)
    return (vec * filling(e - mu)) @ vec.T


def relaxed(filled, a=0.0):
    n = np.diag([float(i in filled) for i in range(5)])
    for _ in range(60):
        n = scf_step(n, len(filled), a)
    return n


ground, other, excited = relaxed((0,)), relaxed((1,)), relaxed((3,))
assert np.max(np.abs(excited - np.diag(np.diag(excited)))) < 1e-15
gap = energy(excited) - energy(ground)
print(f"worked case: U = {U_MAIN:.1f} eV, N = 1")
print(f"t2g state, filled orbital occupation = {ground[0, 0]:.4f}")
print(f"eg state, filled orbital occupation = {excited[3, 3]:.4f}")
print(f"eg state, each t2g occupation = {excited[0, 0]:.4f}")
print(f"energy of eg state above t2g state = {gap:.4f} eV")


def rotation(i, j, angle):
    r = np.eye(5)
    r[i, i] = r[j, j] = np.cos(angle)
    r[i, j], r[j, i] = -np.sin(angle), np.sin(angle)
    return r


def rotated_energy(n, i, j, angle, a=0.0):
    r = rotation(i, j, angle)
    return energy(r @ n @ r.T, a=a)


fill_path = max(energy((1 - t) * ground + t * other)
                for t in np.linspace(0, 1, 201)) - energy(ground)
turn_path = max(abs(rotated_energy(ground, 0, 1, t) - energy(ground))
                for t in np.linspace(0, pi / 2, 101))
assert fill_path > 0.5 and turn_path < 1e-10
print(f"t2g-t2g barrier, straight filling path = {fill_path:.4f} eV")
print(f"t2g-t2g largest change, rotation path = {turn_path:.1e} eV")

step = 1e-3
for a in (0.0, 0.2, 1.5):
    state = relaxed((3,), a)
    d = state[3, 3] - state[0, 0]
    numeric = (rotated_energy(state, 3, 0, step, a)
               + rotated_energy(state, 3, 0, -step, a)
               - 2 * energy(state, a=a)) / step ** 2
    assert abs(numeric - 2 * d * (a * d - DELTA)) < 1e-4
    print(f"eg state, rotation curvature at A = {a:.1f} eV: "
          f"{numeric:.3f} eV/rad^2")


# ---- growth of a small off-diagonal element in each SCF step ----
def growth(i, j, a=0.0):
    n = relaxed((i,), a)
    d = n[i, i] - n[j, j]
    law = U_MAIN * d / ((U_MAIN + a) * d - (LEVELS[i] - LEVELS[j]))
    n[i, j] = n[j, i] = 1e-6
    for _ in range(4):
        n = scf_step(n, 1, a)
    measured = (abs(n[i, j]) / 1e-6) ** 0.25
    assert abs(measured - law) < 1e-4
    return measured


print(f"SCF factor per step, eg into t2g = {growth(3, 0):.4f}")
print(f"SCF factor per step, t2g into t2g = {growth(0, 1):.4f}")
print(f"SCF factor per step, t2g into eg = {growth(0, 3):.4f}")
print(f"SCF factor, eg into t2g, A = 1.5 eV: {growth(3, 0, 1.5):.4f}")

# ---- false convergence and later escape of an eg state ----
noise = 1e-8 * rng.standard_normal((5, 5))
n = np.diag([0.0, 0.0, 0.0, 1.0, 0.0]) + 0.5 * (noise + noise.T)
false_stop = escape = None
for iteration in range(1, 401):
    new = scf_step(n, 1)
    change = np.max(np.abs(new - n))
    n = new
    if false_stop is None and change < 1e-6:
        false_stop = iteration
        stop_gap = energy(n) - energy(ground)
    if escape is None and n[3, 3] + n[4, 4] < 0.5:
        escape = iteration
assert false_stop is not None and escape is not None
assert false_stop < escape and abs(stop_gap - gap) < 1e-5
assert abs(energy(n) - energy(ground)) < 1e-6
print("noise in starting matrix = 1e-8, convergence threshold = 1e-6")
print(f"threshold first met at iteration {false_stop}")
print(f"energy above t2g state at that iteration = {stop_gap:.4f} eV")
print(f"eg weight falls below one half at iteration {escape}")


# ---- states that return after a small random rotation of all orbitals ----
def isolated_states(number, a):
    count = 0
    for filled in itertools.combinations(range(5), number):
        start = relaxed(filled, a)
        x = rng.standard_normal((5, 5))
        r = expm(0.02 * (x - x.T))
        n = r @ start @ r.T
        for _ in range(250):
            n = scf_step(n, number, a)
        count += bool(np.max(np.abs(n - start)) < 1e-3)
    return count


for a, expected in ((0.0, [0, 0]), (0.2, [3, 3]), (1.5, [5, 10])):
    counts = [isolated_states(number, a) for number in (1, 2)]
    assert counts == expected, (a, counts)
    print(f"isolated under rotation, A = {a:.1f} eV, N = 1,2: {counts}")

print("no test failed")
```

Printed output:

```
crystal-field splitting Delta = 1.00 eV
hybridization half-width Gamma = 0.050 eV
convexity limit pi*Gamma = 0.1571 eV
bath energy, explicit = 0.0258 eV
bath energy, formula = 0.0257 eV
diagonal minima at U = 0.1 eV, N = 1,2,3,4: [1, 1, 1, 1]
diagonal minima at U = 0.5 eV, N = 1,2,3,4: [3, 3, 1, 2]
diagonal minima at U = 1.0 eV, N = 1,2,3,4: [3, 3, 1, 2]
diagonal minima at U = 3.0 eV, N = 1,2,3,4: [5, 10, 10, 5]
diagonal minima at U = 4.0 eV, N = 1,2,3,4: [5, 10, 10, 5]
two-orbital threshold U = 1.635 eV
threshold for all fillings lies below U = 2.05 eV for N = 1
threshold for all fillings lies below U = 1.75 eV for N = 2
worked case: U = 4.0 eV, N = 1
t2g state, filled orbital occupation = 0.9817
eg state, filled orbital occupation = 0.9740
eg state, each t2g occupation = 0.0070
energy of eg state above t2g state = 0.9731 eV
t2g-t2g barrier, straight filling path = 0.8426 eV
t2g-t2g largest change, rotation path = 3.3e-16 eV
eg state, rotation curvature at A = 0.0 eV: -1.934 eV/rad^2
eg state, rotation curvature at A = 0.2 eV: -1.562 eV/rad^2
eg state, rotation curvature at A = 1.5 eV: 0.914 eV/rad^2
SCF factor per step, eg into t2g = 1.3487
SCF factor per step, t2g into t2g = 1.0000
SCF factor per step, t2g into eg = 0.7964
SCF factor, eg into t2g, A = 1.5 eV: 0.8933
noise in starting matrix = 1e-8, convergence threshold = 1e-6
threshold first met at iteration 5
energy above t2g state at that iteration = 0.9731 eV
eg weight falls below one half at iteration 68
isolated under rotation, A = 0.0 eV, N = 1,2: [0, 0]
isolated under rotation, A = 0.2 eV, N = 1,2: [3, 3]
isolated under rotation, A = 1.5 eV, N = 1,2: [5, 10]
no test failed
```
